# The high-temperature quantum correction to defect formation from a trace: a numerical check

```python
"""
Result under test: for a harmonic defect cell and harmonic solid reservoirs,
  formation free energy = classical part + hbar^2 * dTr(D) / (24 kB T) + O(T^-3),
where D is the mass-weighted Hessian and d means defect minus reservoirs.
Model: bcc crystal with first- and second-neighbour central springs at rest
length; the defect is a vacancy. Inputs are rough values in the regime of iron.
SI units inside the program. w2 denotes eigenvalues of D (squared frequencies).
"""
import numpy as np
from scipy import constants as sc
from scipy.linalg import block_diag

HBAR, KB, EV = sc.hbar, sc.k, sc.e
MEV = 1e-3 * EV
LATTICE = 0.287e-9
MASS = 55.845 * sc.atomic_mass
K1, K2 = 45.0, 20.0
T_MAIN = 600.0


def make_cell(n, vacancy=False, stiffening=0.0):
    """Return atom count, bond ends, bond vectors (lattice units), springs."""
    grid = np.array(np.meshgrid(*[range(n)] * 3, indexing="ij"))
    corners = grid.reshape(3, -1).T.astype(float)
    pos = np.vstack([corners, corners + 0.5])
    first, second = np.triu_indices(len(pos), 1)
    vec = pos[second] - pos[first]
    vec -= n * np.round(vec / n)
    dist2 = np.sum(vec**2, axis=1)
    keep = dist2 < 1.01
    first, second, vec, dist2 = (q[keep] for q in (first, second, vec, dist2))
    spring = np.where(dist2 < 0.9, K1, K2)
    count = len(pos)
    if vacancy:
        # Site 0 is removed; bonds of its nearest neighbours may be stiffened.
        near = second[(first == 0) & (dist2 < 0.9)]
        touched = np.isin(first, near) | np.isin(second, near)
        spring = np.where(touched, spring * (1 + stiffening), spring)
        left = first != 0
        first, second = first[left] - 1, second[left] - 1
        vec, spring = vec[left], spring[left]
        count -= 1
    return count, first, second, vec, spring


def energy(cell, disp):
    """Full spring energy with true bond lengths, for displacements disp."""
    _, first, second, vec, spring = cell
    bond = LATTICE * vec
    stretch = (np.linalg.norm(bond + disp[second] - disp[first], axis=1)
               - np.linalg.norm(bond, axis=1))
    return 0.5 * np.sum(spring * stretch**2)


def hessian(cell):
    count, first, second, vec, spring = cell
    unit = vec / np.linalg.norm(vec, axis=1)[:, None]
    block = spring[:, None, None] * unit[:, :, None] * unit[:, None, :]
    h = np.zeros((count, count, 3, 3))
    np.add.at(h, (first, first), block)
    np.add.at(h, (second, second), block)
    np.subtract.at(h, (first, second), block)
    np.subtract.at(h, (second, first), block)
    return h.transpose(0, 2, 1, 3).reshape(3 * count, 3 * count)


def spectrum(dyn):
    """Squared frequencies without the three translations."""
    w2 = np.linalg.eigvalsh(dyn)
    assert np.max(np.abs(w2[:3])) < 1e-9 * w2[-1]
    assert w2[3] > 1e-3 * w2[-1]
    return w2[3:]


def quantum_sum(w2, temp):
    """Sum over modes of (F - F_classical)/(kB T)."""
    x = HBAR * np.sqrt(w2) / (KB * temp)
    return np.sum(np.log(2 * np.sinh(x / 2)) - np.log(x))


def trace_by_moves(cell):
    """Trace of D from energies of single-atom moves; no Hessian is built."""
    count, step, total = cell[0], 1e-4 * LATTICE, 0.0
    disp = np.zeros((count, 3))
    for atom in range(count):
        for axis in range(3):
            for sign in (1, -1):
                disp[atom, axis] = sign * step
                total += energy(cell, disp)
            disp[atom, axis] = 0.0
    return total / step**2 / MASS


def exact_correction(w2_def, w2_bulk, sites, temp):
    return KB * temp * (quantum_sum(w2_def, temp)
                        - (sites - 1) / sites * quantum_sum(w2_bulk, temp))


def trace_correction(dtrace, temp):
    return HBAR**2 * dtrace / (24 * KB * temp)


# One oscillator: explicit level sum, then the two-sided bound.
x_one = 0.5
levels = np.arange(400)
level_sum = -np.log(np.sum(np.exp(-(levels + 0.5) * x_one)))
assert abs(level_sum - np.log(2 * np.sinh(x_one / 2))) < 1e-12
x_range = np.linspace(0.3, 50, 1000)
excess = np.log(2 * np.sinh(x_range / 2) / x_range)
assert np.all(excess < x_range**2 / 24)
assert np.all(excess > x_range**2 / 24 - x_range**4 / 2880)

# Bulk and vacancy cells of three sizes.
dyn_bulk, dyn_vac, w2_bulk, w2_vac = {}, {}, {}, {}
for n in (3, 4, 5):
    dyn_bulk[n] = hessian(make_cell(n)) / MASS
    dyn_vac[n] = hessian(make_cell(n, True)) / MASS
    w2_bulk[n], w2_vac[n] = spectrum(dyn_bulk[n]), spectrum(dyn_vac[n])
bulk, vac = make_cell(4), make_cell(4, True)
sites = bulk[0]

# The Hessian reproduces the energy of a random small displacement.
rng = np.random.default_rng(7)
disp = 1e-5 * LATTICE * rng.standard_normal((vac[0], 3))
direct = 0.5 * (energy(vac, disp) + energy(vac, -disp))
quadratic = 0.5 * MASS * disp.ravel() @ dyn_vac[4] @ disp.ravel()
assert abs(direct / quadratic - 1) < 1e-6

# Trace from single-atom moves against the sum of squared frequencies.
tr_bulk, tr_vac = trace_by_moves(bulk), trace_by_moves(vac)
assert abs(tr_bulk / np.sum(w2_bulk[4]) - 1) < 1e-6
assert abs(tr_vac / np.sum(w2_vac[4]) - 1) < 1e-6
dtrace = tr_vac - (sites - 1) / sites * tr_bulk
bond_formula = -(8 * K1 + 6 * K2) / MASS
assert abs(dtrace / bond_formula - 1) < 1e-4

# Product of determinants against the mode sum (remaining factors by trace).
factor = (HBAR / (2 * np.pi * KB * 300.0))**2
terms = np.arange(1, 41)
identity = np.eye(len(dyn_vac[3]))
det_sum = sum(np.linalg.slogdet(identity + factor * dyn_vac[3] / q**2)[1]
              for q in terms)
det_sum += factor * np.trace(dyn_vac[3]) * (np.pi**2 / 6 - np.sum(1 / terms**2))
assert abs(det_sum / quantum_sum(w2_vac[3], 300.0) - 1) < 1e-5

# Main result and next order.
temps = (300.0, 600.0, 1000.0)
exact = {t: exact_correction(w2_vac[4], w2_bulk[4], sites, t) for t in temps}
simple = {t: trace_correction(dtrace, t) for t in temps}
assert abs(simple[300.0] / exact[300.0] - 1) < 0.05
assert abs(simple[1000.0] / exact[1000.0] - 1) < 0.005
dtrace2 = (np.sum(dyn_vac[4]**2)
           - (sites - 1) / sites * np.sum(dyn_bulk[4]**2))
next_term = {t: -HBAR**4 * dtrace2 / (2880 * (KB * t)**3) for t in temps}
dtrace_full = np.trace(dyn_vac[4]) - (sites - 1) / sites * np.trace(dyn_bulk[4])
rest = exact[1000.0] - trace_correction(dtrace_full, 1000.0)
assert abs(rest / next_term[1000.0] - 1) < 0.03

# Error bound that does not grow with the cell.
bounds, errors = {}, {}
for n in (3, 4, 5):
    num = 2 * n**3
    change = block_diag(np.zeros((3, 3)), dyn_vac[n]) - dyn_bulk[n]
    norm1 = np.sum(np.abs(np.linalg.eigvalsh(change)))
    top = max(w2_bulk[n][-1], w2_vac[n][-1])
    c = (HBAR / (KB * T_MAIN))**2
    bounds[n] = KB * T_MAIN * c**2 * (2 * top * norm1 + 3 * top**2) / 2880
    dtr = np.trace(dyn_vac[n]) - (num - 1) / num * np.trace(dyn_bulk[n])
    errors[n] = abs(exact_correction(w2_vac[n], w2_bulk[n], num, T_MAIN)
                    - trace_correction(dtr, T_MAIN))
    assert errors[n] < bounds[n]
assert abs(bounds[5] / bounds[3] - 1) < 0.1

# Substitutional atom: half the mass, stiffer bonds, and its own reservoir.
count, first, second, vec, spring = bulk
spring_sub = np.where(first == 0, 1.2 * spring, spring)
masses = np.full(count, MASS)
masses[0] = 0.5 * MASS
root = np.sqrt(np.repeat(masses, 3))
dyn_sub = hessian((count, first, second, vec, spring_sub)) / np.outer(root, root)
dyn_res = hessian((count, first, second, vec, 0.9 * spring)) / (0.5 * MASS)
w2_sub, w2_res = spectrum(dyn_sub), spectrum(dyn_res)
hot = 2000.0
sub_exact = KB * hot * (quantum_sum(w2_sub, hot)
                        - (count - 1) / count * quantum_sum(w2_bulk[4], hot)
                        - quantum_sum(w2_res, hot) / count)
sub_trace = trace_correction(np.trace(dyn_sub)
                             - (count - 1) / count * np.trace(dyn_bulk[4])
                             - np.trace(dyn_res) / count, hot)
assert abs(sub_trace / sub_exact - 1) < 0.005

# Classical part: log-determinant against the sum of log frequencies.
einstein2 = np.trace(dyn_bulk[4]) / (3 * sites)


def log_det(dyn):
    num = len(dyn) // 3
    shift = np.kron(np.ones((num, num)) / num, np.eye(3))
    return 0.5 * np.linalg.slogdet(dyn / einstein2 + shift)[1]


entropy = {}
for n in (3, 4, 5):
    num = 2 * n**3
    entropy[n] = -(log_det(dyn_vac[n]) - (num - 1) / num * log_det(dyn_bulk[n]))
    by_modes = -0.5 * (np.sum(np.log(w2_vac[n] / einstein2))
                       - (num - 1) / num * np.sum(np.log(w2_bulk[n] / einstein2)))
    assert abs(entropy[n] - by_modes) < 1e-8

# Changed springs around the vacancy, and the case of zero trace difference.
changed, changed_trace = {}, {}
for s in (-0.1, 0.1):
    dyn = hessian(make_cell(4, True, s)) / MASS
    changed_trace[s] = np.trace(dyn) - (sites - 1) / sites * np.trace(dyn_bulk[4])
    changed[s] = exact_correction(spectrum(dyn), w2_bulk[4], sites, T_MAIN)
assert changed[-0.1] < 0 < changed[0.1]
null_s = -dtrace_full * 0.1 / (changed_trace[0.1] - dtrace_full)
w2_null = spectrum(hessian(make_cell(4, True, null_s)) / MASS)
null_ratio = (exact_correction(w2_null, w2_bulk[4], sites, 1000.0)
              / exact_correction(w2_null, w2_bulk[4], sites, 2000.0))
assert abs(null_ratio - 8) < 0.5

# Rough sizes of neglected effects at the main temperature.
expansion, grueneisen, relax_fraction = 1.2e-5, 1.7, -0.2
extra_states, curie, magnetic_shift = 1.0, 1040.0, 0.2
volume = LATTICE**3 / 2
bond2 = np.sum((LATTICE * bulk[3])**2, axis=1)
bulk_modulus = np.sum(bulk[4] * bond2) / (9 * sites * volume)
softening = 2 * grueneisen * 3 * expansion * T_MAIN
cold_lattice = -(3 * expansion * T_MAIN * bulk_modulus) * relax_fraction * volume
electronic = np.pi**2 / 6 * (KB * T_MAIN)**2 * extra_states / EV
order = 1.0
for _ in range(300):
    order = np.tanh(order * curie / T_MAIN)
magnetic = magnetic_shift * EV * (1 - order**2)

top_w = np.sqrt(max(w2_bulk[4][-1], w2_vac[4][-1]))
size_shift = (exact_correction(w2_vac[5], w2_bulk[5], 250, T_MAIN)
              - exact[T_MAIN])
print(f"input lattice parameter (rough): {LATTICE*1e9:.3f} nm")
print(f"input atomic mass: {MASS/sc.atomic_mass:.3f} u")
print(f"input springs k1, k2 (rough): {K1:.0f}, {K2:.0f} N/m")
print(f"sites in main cell: {sites}")
print(f"highest frequency: {top_w/(2*np.pi)*1e-12:.2f} THz")
print(f"rms bulk frequency: {np.sqrt(einstein2)/(2*np.pi)*1e-12:.2f} THz")
print(f"power series converges above: {HBAR*top_w/(2*np.pi*KB):.1f} K")
print(f"Tr D, bulk cell: {tr_bulk*1e-24:.1f} ps^-2")
print(f"Tr D, vacancy cell: {tr_vac*1e-24:.1f} ps^-2")
print(f"trace difference, atom moves: {dtrace*1e-24:.2f} ps^-2")
print(f"trace difference, lost bonds: {bond_formula*1e-24:.2f} ps^-2")
for t in temps:
    print(f"{t:.0f} K correction, exact modes: {exact[t]/MEV:.4f} meV")
    print(f"{t:.0f} K correction, trace: {simple[t]/MEV:.4f} meV")
    print(f"{t:.0f} K next-order term: {next_term[t]/MEV:.5f} meV")
    print(f"{t:.0f} K trace error: {100*(simple[t]/exact[t]-1):.2f} %")
print(f"600 K trace correction: {simple[T_MAIN]/sc.value('Hartree energy'):.3e} Ha")
print(f"600 K concentration factor: {np.exp(-exact[T_MAIN]/(KB*T_MAIN)):.4f}")
print(f"600 K error and its bound: {errors[4]/MEV:.4f}, {bounds[4]/MEV:.4f} meV")
print(f"correction shift, 128 to 250 sites: {size_shift/MEV:.1e} meV")
for n in (3, 4, 5):
    print(f"classical entropy, {2*n**3} sites: {entropy[n]:.3f} kB")
print(f"entropy shift, 128 to 250 sites: {entropy[5]-entropy[4]:.3f} kB")
print(f"600 K classical part, 250 sites: {-KB*T_MAIN*entropy[5]/MEV:.1f} meV")
print(f"substitution at 2000 K, exact: {sub_exact/MEV:.4f} meV")
print(f"substitution at 2000 K, trace: {sub_trace/MEV:.4f} meV")
print(f"600 K, nearby springs -10 %: {changed[-0.1]/MEV:.3f} meV")
print(f"600 K, nearby springs +10 %: {changed[0.1]/MEV:.3f} meV")
print(f"stiffening that cancels the trace: {100*null_s:.2f} %")
print(f"then ratio of corrections, 1000 K to 2000 K: {null_ratio:.2f}")
print(f"rough expansion, Grueneisen: {expansion:.1e} /K, {grueneisen:.1f}")
print(f"rough relaxation volume: {relax_fraction:.1f} atomic volumes")
print(f"rough extra states: {extra_states:.0f} /eV")
print(f"rough Curie point, magnetic shift: {curie:.0f} K, {magnetic_shift:.1f} eV")
print(f"model bulk modulus: {bulk_modulus*1e-9:.0f} GPa")
print(f"600 K softening of squared frequencies: {100*softening:.1f} %")
print(f"600 K cold-lattice error: {cold_lattice/MEV:.0f} meV")
print(f"600 K electronic term, magnitude: {electronic/MEV:.1f} meV")
print(f"600 K magnetic disorder, magnitude for two-state spins: {magnetic/MEV:.0f} meV")
print("no test failed")
```

Output:

```
input lattice parameter (rough): 0.287 nm
input atomic mass: 55.845 u
input springs k1, k2 (rough): 45, 20 N/m
sites in main cell: 128
highest frequency: 9.35 THz
rms bulk frequency: 6.61 THz
power series converges above: 71.4 K
Tr D, bulk cell: 662548.7 ps^-2
Tr D, vacancy cell: 652196.4 ps^-2
trace difference, atom moves: -5176.16 ps^-2
trace difference, lost bonds: -5176.16 ps^-2
300 K correction, exact modes: -3.5491 meV
300 K correction, trace: -3.6144 meV
300 K next-order term: 0.06738 meV
300 K trace error: 1.84 %
600 K correction, exact modes: -1.7988 meV
600 K correction, trace: -1.8072 meV
600 K next-order term: 0.00842 meV
600 K trace error: 0.46 %
1000 K correction, exact modes: -1.0825 meV
1000 K correction, trace: -1.0843 meV
1000 K next-order term: 0.00182 meV
1000 K trace error: 0.17 %
600 K trace correction: -6.641e-05 Ha
600 K concentration factor: 1.0354
600 K error and its bound: 0.0084, 0.0505 meV
correction shift, 128 to 250 sites: -1.4e-10 meV
classical entropy, 54 sites: 1.899 kB
classical entropy, 128 sites: 1.965 kB
classical entropy, 250 sites: 1.993 kB
entropy shift, 128 to 250 sites: 0.027 kB
600 K classical part, 250 sites: -103.0 meV
substitution at 2000 K, exact: 0.4334 meV
substitution at 2000 K, trace: 0.4337 meV
600 K, nearby springs -10 %: -4.226 meV
600 K, nearby springs +10 %: 0.627 meV
stiffening that cancels the trace: 7.41 %
then ratio of corrections, 1000 K to 2000 K: 7.97
rough expansion, Grueneisen: 1.2e-05 /K, 1.7
rough relaxation volume: -0.2 atomic volumes
rough extra states: 1 /eV
rough Curie point, magnetic shift: 1040 K, 0.2 eV
model bulk modulus: 151 GPa
600 K softening of squared frequencies: 7.3 %
600 K cold-lattice error: 48 meV
600 K electronic term, magnitude: 4.4 meV
600 K magnetic disorder, magnitude for two-state spins: 30 meV
no test failed
```
